# Thermal expansion and the Bridgman parameter in Slack-type phonon conduction: test program

```python
# Result under test, for Slack scaling kappa = A M theta^3 delta/(gamma^2 T):
#   g = -(d ln kappa/d ln V)_T = 3 gamma + 2 q - 1/3   (A constant)
#   (d ln kappa/d ln T)_P = -1 - g alpha T
# V: volume per atom, delta = V^(1/3), theta: Debye temperature,
# gamma = -d ln theta/d ln V, q = d ln gamma/d ln V,
# alpha: volume expansion coefficient, K_T: isothermal bulk modulus.
# Independent road: golden-rule three-phonon rates on an fcc lattice, and
# volumes solved from a quasiharmonic equation of state.
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq

MASS = 40 * atomic_mass
V0 = 20e-30
K0, K0_PRIME = 100e9, 5.0
THETA0 = 300.0
MAIN = (2.0, 1.0)          # gamma at V0, and q


def log_slope(func, x, h=0.005):
    return (np.log(func(x * np.exp(h))) - np.log(func(x * np.exp(-h)))) / (2 * h)


# ---------- microscopic lattice: projected bond-stretch springs ----------
NGRID = 5
GRID = np.array([(a, b, c) for a in range(NGRID)
                 for b in range(NGRID) for c in range(NGRID)])
NQ = len(GRID)
COORDS = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                   [1, -1, 0], [0, 1, -1], [-1, 0, 1]])
PRIMITIVE = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
BONDS = COORDS @ PRIMITIVE     # unit vectors to six neighbours
# slightly unequal bonds lift degeneracies, making mode rates well defined
WEIGHTS = np.array([1.00, 1.04, 0.97, 1.07, 0.94, 1.02])
PHASE = 2 * np.pi * (GRID @ COORDS.T) / NGRID


def dynamical(k_over_m):
    return np.einsum('qb,bi,bj->qij',
                     WEIGHTS * k_over_m * 2 * (1 - np.cos(PHASE)), BONDS, BONDS)


TOP = np.linalg.eigvalsh(dynamical(1.0)).max()


def golden_kappa(mass, r, spring, cubic, T):
    """Relaxation-time conductivity from three-phonon golden-rule rates."""
    w2, vec = np.linalg.eigh(dynamical(spring / mass))
    omega = np.sqrt(np.abs(w2))
    omega[0] = omega.max()     # placeholder; uniform translations get no weight
    sigma = 0.1 * omega.max()
    proj = np.einsum('bi,qis->qsb', BONDS, vec)
    stretch = proj * (np.exp(1j * PHASE) - 1)[:, None, :]
    vel = np.einsum('qb,qsb,bi->qsi', WEIGHTS * spring * 2 * np.sin(PHASE),
                    proj**2, r * BONDS) / (2 * mass * omega[:, :, None])
    half = hbar * omega / (2 * kB * T)
    heat = kB * (half / np.sinh(half))**2
    f = 1 / (omega * np.sinh(half))
    f[0] = 0.0

    def delta(x):
        return np.exp(-0.5 * (x / sigma)**2) / (sigma * np.sqrt(2 * np.pi))

    total = 0.0
    for i in range(1, NQ):
        third = ((-(GRID[i] + GRID)) % NGRID) @ np.array([NGRID**2, NGRID, 1])
        pair = stretch[:, :, None, :] * stretch[third][:, None, :, :]
        coupling = pair @ (WEIGHTS * cubic * stretch[i]).T
        strength = (np.abs(coupling)**2 * f[:, :, None, None]
                    * f[third][:, None, :, None])
        wa = omega[i]
        wb = omega[:, :, None, None]
        wc = omega[third][:, None, :, None]
        # on shell, the Bose factors of both processes reduce to
        # sinh(a)/(2 sinh(b) sinh(c)), with a, b, c half-reduced energies
        sums = (strength * (delta(wa - wb - wc)
                            + 2 * delta(wa + wb - wc))).sum(axis=(0, 1, 2))
        rate = np.pi * hbar / (16 * NQ * mass**3) * np.sinh(half[i]) / wa * sums
        total += np.sum(heat[i] * np.sum(vel[i]**2, axis=1) / rate)
    return total / (3 * NQ * r**3 / np.sqrt(2))


def golden_scaled(p):
    mass, theta, r, gamma, T = p
    spring = mass * (kB * theta / hbar)**2 / TOP
    return golden_kappa(mass, r, spring, -6 * gamma * spring / r, T)


base = np.array([MASS, THETA0, (np.sqrt(2) * V0)**(1 / 3), 2.0, 10 * THETA0])
exponents = []
for j in range(5):
    def vary(s, j=j):
        p = base.copy()
        p[j] *= s
        return golden_scaled(p)
    exponents.append(log_slope(vary, 1.0))
assert np.allclose(exponents, [1, 3, 1, -2, -1], atol=0.01)


# ---------- volume-dependent solid ----------
def gamma_of(V, par):
    return par[0] * (V / V0)**par[1]


def theta_of(V, par):
    return THETA0 * np.exp(-par[0] / par[1] * ((V / V0)**par[1] - 1))


def golden_volume(V, T, par):
    def spring(r):
        return MASS * (kB * theta_of(r**3 / np.sqrt(2), par) / hbar)**2 / TOP
    r = (np.sqrt(2) * V)**(1 / 3)
    h = 1e-4
    cubic = (spring(r * (1 + h)) - spring(r * (1 - h))) / (2 * r * h)
    return golden_kappa(MASS, r, spring(r), cubic, T)


def bridgman(V, par):
    return 3 * gamma_of(V, par) + 2 * par[1] - 1 / 3


micro = []
for par in (MAIN, (1.2, 2.0)):
    slope = -log_slope(lambda V: golden_volume(V, 10 * THETA0, par), V0)
    micro.append((par, slope, bridgman(V0, par)))
    assert abs(slope - bridgman(V0, par)) < 0.02   # small quantum remainder


def fit_denominator(gamma):
    return 1 - 0.514 / gamma + 0.228 / gamma**2


def slack(V, T, par, variable_A=False):
    gam = gamma_of(V, par)
    A = 2.43e-6 / fit_denominator(gam if variable_A else par[0])
    return (A * (MASS / atomic_mass) * theta_of(V, par)**3
            * (V * 1e30)**(1 / 3) / (gam**2 * T))


def debye3(x):
    return 3 / x**3 * quad(lambda t: t**3 / np.expm1(t) if t else 0.0,
                           0, x, epsabs=1e-13, epsrel=1e-12)[0]


def vib_energy(V, T, par):
    th = theta_of(V, par)
    return 9 / 8 * kB * th + 3 * kB * T * debye3(th / T)


def free_energy(V, T, par):
    th = theta_of(V, par)
    static = K0 * V / K0_PRIME * ((V0 / V)**K0_PRIME / (K0_PRIME - 1) + 1)
    return (static + 9 / 8 * kB * th + 3 * kB * T * np.log(-np.expm1(-th / T))
            - kB * T * debye3(th / T))


def pressure(V, T, par):
    return (K0 / K0_PRIME * ((V0 / V)**K0_PRIME - 1)
            + gamma_of(V, par) * vib_energy(V, T, par) / V)


def volume(T, par, P=0.0):
    return V0 * brentq(lambda v: (pressure(v * V0, T, par) - P) / K0,
                       0.9, 1.2, xtol=1e-14, rtol=1e-14)


def bulk_modulus(V, T, par, h=1e-4):
    return -(pressure(V * (1 + h), T, par)
             - pressure(V * (1 - h), T, par)) / (2 * h)


def alpha_formula(V, T, par):
    cv = (vib_energy(V, T + 0.5, par) - vib_energy(V, T - 0.5, par))
    return gamma_of(V, par) * cv / (bulk_modulus(V, T, par) * V)


Vt, step = 1.02 * V0, 1e-4
p_num = -(free_energy(Vt * (1 + step), 600, MAIN)
          - free_energy(Vt * (1 - step), 600, MAIN)) / (2 * step * Vt)
assert abs(p_num - pressure(Vt, 600, MAIN)) < 1e-5 * K0

print("Model: M = %.0f u, V0 = %.0f A^3/atom, theta0 = %.0f K"
      % (MASS / atomic_mass, V0 * 1e30, THETA0))
print("Static K0 = %.0f GPa, K0' = %.0f; gamma0 = %.1f, q = %.1f"
      % (K0 / 1e9, K0_PRIME, *MAIN))
print("Golden-rule exponents of kappa at T = 10 theta0:")
for name, value in zip(("M", "theta", "delta", "gamma", "T"), exponents):
    print("  exponent of %-5s = %.4f" % (name, value))
for par, slope, formula in micro:
    print("gamma = %.1f, q = %.1f: g golden rule %.4f, formula %.4f"
          % (*par, slope, formula))
gam0, q0 = MAIN
print("Terms of g at V0: 3 gamma = %.3f, 2q = %.3f, -1/3 = %.3f"
      % (3 * gam0, 2 * q0, -1 / 3))

extra = q0 * (0.514 / gam0 - 0.456 / gam0**2) / fit_denominator(gam0)
g_var = -log_slope(lambda V: slack(V, 300, MAIN, True), V0, 1e-3)
assert abs(g_var - bridgman(V0, MAIN) - extra) < 1e-4
print("With A(gamma) fit at V0: g = %.3f, correction = %.3f" % (g_var, extra))

print("Zero-pressure solid:")
results = {}
for T in (300.0, 600.0, 900.0):
    V = volume(T, MAIN)
    al_num = log_slope(lambda t: volume(t, MAIN), T) / T
    al = alpha_formula(V, T, MAIN)
    g = bridgman(V, MAIN)
    g_num = -log_slope(lambda v: slack(v, T, MAIN), V, 1e-3)
    n_num = log_slope(lambda t: slack(volume(t, MAIN), t, MAIN), T)
    n_formula = -1 - g * al * T
    assert abs(al_num / al - 1) < 1e-3
    assert abs(g_num - g) < 1e-4
    assert abs(n_num - n_formula) < 1e-3 and n_num < -1
    results[T] = (V, al, g, slack(V, T, MAIN), n_num)
    print("T = %.0f K: V/V0 = %.5f, alpha = %.3e 1/K, K_T = %.2f GPa"
          % (T, V / V0, al, bulk_modulus(V, T, MAIN) / 1e9))
    print("  theta = %.2f K, gamma = %.4f, g = %.4f, alpha T = %.5f"
          % (theta_of(V, MAIN), gamma_of(V, MAIN), g, al * T))
    print("  kappa = %.4f W/(m K), g alpha T = %.4f" % (slack(V, T, MAIN),
                                                      g * al * T))
    print("  isobaric exponent: solved %.4f, formula %.4f" % (n_num, n_formula))
assert results[300.0][4] > results[600.0][4] > results[900.0][4]

Va, al_a, g_a, kap_a, _ = results[300.0]
Vb, al_b, g_b, kap_b, _ = results[900.0]
g_integral = quad(lambda u: bridgman(np.exp(u), MAIN), np.log(Va), np.log(Vb))[0]
ratio = kap_b / kap_a
assert abs(ratio / (np.exp(-g_integral) / 3) - 1) < 1e-7
print("kappa(900 K)/kappa(300 K) = %.4f" % ratio)
print("  1/T factor = %.4f, expansion factor = %.4f" % (1 / 3, 3 * ratio))
print("  constant g, alpha from 300 K give ratio = %.4f"
      % (np.exp(-g_a * al_a * 600) / 3))
print("  mean exponent 300-900 K = %.4f" % (np.log(ratio) / np.log(3)))

dP = 1e7
p_coeff = (np.log(slack(volume(300, MAIN, dP), 300, MAIN))
           - np.log(slack(volume(300, MAIN, -dP), 300, MAIN))) / (2 * dP)
p_formula = g_a / bulk_modulus(Va, 300, MAIN)
assert abs(p_coeff / p_formula - 1) < 1e-3
print("d ln kappa/dP at 300 K: solved %.5f, g/K_T %.5f 1/GPa"
      % (p_coeff * 1e9, p_formula * 1e9))

# microscopic conductivity along and across the solved isobar
for T in (300.0, 900.0):
    V = results[T][0]
    iso_v = log_slope(lambda t: golden_volume(V, t, MAIN), T)
    iso_p = log_slope(lambda t: golden_volume(volume(t, MAIN), t, MAIN), T)
    predicted = -results[T][2] * results[T][1] * T
    print("Golden rule, %.0f K: exponent at fixed V %.4f, at fixed P %.4f"
          % (T, iso_v, iso_p))
    print("  difference %.4f, -g alpha T %.4f" % (iso_p - iso_v, predicted))
    if T == 900.0:
        assert abs(iso_p - iso_v - predicted) < 0.01

# positive expansion with negative g must flatten the law
FLAT = (0.5, -1.5)
Vf = volume(600, FLAT)
n_flat = log_slope(lambda t: slack(volume(t, FLAT), t, FLAT), 600.0)
al_f, g_f = alpha_formula(Vf, 600, FLAT), bridgman(Vf, FLAT)
assert al_f > 0 and g_f < 0 and n_flat > -1
assert abs(n_flat + 1 + g_f * al_f * 600) < 1e-3
print("Flattening case at 600 K: gamma0 = %.1f, q = %.1f" % FLAT)
print("  g = %.4f, alpha = %.3e 1/K, exponent = %.4f" % (g_f, al_f, n_flat))
print("all good")
```

Printed output:

```
Model: M = 40 u, V0 = 20 A^3/atom, theta0 = 300 K
Static K0 = 100 GPa, K0' = 5; gamma0 = 2.0, q = 1.0
Golden-rule exponents of kappa at T = 10 theta0:
  exponent of M     = 1.0000
  exponent of theta = 2.9997
  exponent of delta = 1.0000
  exponent of gamma = -2.0000
  exponent of T     = -0.9997
gamma = 2.0, q = 1.0: g golden rule 7.6661, formula 7.6667
gamma = 1.2, q = 2.0: g golden rule 7.2664, formula 7.2667
Terms of g at V0: 3 gamma = 6.000, 2q = 2.000, -1/3 = -0.333
With A(gamma) fit at V0: g = 7.845, correction = 0.179
Zero-pressure solid:
T = 300 K: V/V0 = 1.01354, alpha = 4.217e-05 1/K, K_T = 93.73 GPa
  theta = 291.98 K, gamma = 2.0271, g = 7.7479, alpha T = 0.01265
  kappa = 6.6898 W/(m K), g alpha T = 0.0980
  isobaric exponent: solved -1.0980, formula -1.0980
T = 600 K: V/V0 = 1.02722, alpha = 4.678e-05 1/K, K_T = 87.55 GPa
  theta = 284.11 K, gamma = 2.0544, g = 7.8300, alpha T = 0.02807
  kappa = 3.0133 W/(m K), g alpha T = 0.2198
  isobaric exponent: solved -1.2198, formula -1.2198
T = 900 K: V/V0 = 1.04234, alpha = 5.068e-05 1/K, K_T = 81.35 GPa
  theta = 275.64 K, gamma = 2.0847, g = 7.9207, alpha T = 0.04561
  kappa = 1.7905 W/(m K), g alpha T = 0.3613
  isobaric exponent: solved -1.3613, formula -1.3613
kappa(900 K)/kappa(300 K) = 0.2676
  1/T factor = 0.3333, expansion factor = 0.8029
  constant g, alpha from 300 K give ratio = 0.2740
  mean exponent 300-900 K = -1.1998
d ln kappa/dP at 300 K: solved 0.08266, g/K_T 0.08266 1/GPa
Golden rule, 300 K: exponent at fixed V -0.9718, at fixed P -1.0691
  difference -0.0973, -g alpha T -0.0980
Golden rule, 900 K: exponent at fixed V -0.9971, at fixed P -1.3581
  difference -0.3610, -g alpha T -0.3613
Flattening case at 600 K: gamma0 = 0.5, q = -1.5
  g = -1.8474, alpha = 1.023e-05 1/K, exponent = -0.9887
all good
```
